# Phonon-assisted hopping of H and D, in five problems

Dear Lena,

The rate at which a light solute hops between two sites separates into a tunnelling factor, which feels the solute's mass, and a lattice factor, which in the model below does not. The five problems derive both factors and then compare H with D in a vanadium contact film.

**Conventions.** $k$ is Boltzmann's constant. The solute stays in its ground state on each of two equivalent sites of equal energy. The lattice is harmonic, with mode frequencies $\omega_q\le\omega_D$ that form a continuum. Moving the solute shifts the equilibrium positions of the modes and leaves their frequencies unchanged. The tunnelling element $J$ does not depend on the lattice coordinates, and the rate is taken to order $J^2$. With the two site energies in coincidence, $J$ splits the ground level by $2|J|$.

The reorganisation energy $\lambda=\sum_q S_q\hbar\omega_q$ is the energy released when the lattice, relaxed around site 1, relaxes around site 2 after the solute has moved there. This defines the numbers $S_q$.

## Problem 1: from the golden rule to a time integral

*Express the rate $w$ of phonon-assisted hops to one neighbouring site through $J$, $S_q$ and $T$.*

**Solution.** Let $H_1$ and $H_2$ be the lattice Hamiltonians with the solute on site 1 and site 2. Writing the energy delta function of the golden rule as a time integral gives

$$w=\frac{J^2}{\hbar^2}\int_{-\infty}^{\infty}dt\,\left\langle e^{iH_1t/\hbar}e^{-iH_2t/\hbar}\right\rangle_1 .$$

For one mode the average contains two displacement operators of amplitude $\sqrt S$, taken at times $t$ and 0. They combine into one displacement $\zeta$ with $|\zeta|^2=2S(1-\cos\omega t)$ and a phase factor $e^{-iS\sin\omega t}$. The thermal mean of a displacement operator is $e^{-|\zeta|^2(n+1/2)}$, with $n=1/(e^{\hbar\omega/kT}-1)$. The average for the mode is therefore

$$\exp\{-S[2n+1-(n+1)e^{-i\omega t}-n\,e^{i\omega t}]\}.$$

The factors of all modes multiply. As $|t|\to\infty$ the oscillating terms of the continuum cancel and a constant remains. It describes elastic tunnelling without exchange of phonons, so I subtract it. Shifting the integration path by $t\to t-i\hbar/2kT$ turns both oscillating terms into one cosine:

$$w=\frac{J^2}{\hbar^2}e^{-G}\int_{-\infty}^{\infty}dt\,\left[e^{\varphi(t)}-1\right],\tag{1}$$

$$G=\sum_q S_q\coth\frac{\hbar\omega_q}{2kT},\qquad \varphi(t)=\sum_q\frac{S_q\cos\omega_qt}{\sinh(\hbar\omega_q/2kT)} .$$

## Problem 2: high temperature

*Evaluate (1) for $\hbar\omega_D\ll kT$, $(\hbar\omega_D)^2\ll\lambda kT$ and $\lambda(\hbar\omega_D)^2\ll24(2kT)^3$.*

**Solution.** At $t=0$ each mode contributes to $G-\varphi$ the term

$$S_q\tanh\frac{\hbar\omega_q}{4kT}\simeq\frac{S_q\hbar\omega_q}{4kT},$$

and the sum over modes is $\lambda/4kT$. For short times, $1-\cos\omega_qt\simeq\omega_q^2t^2/2$ and $\sinh(\hbar\omega_q/2kT)\simeq\hbar\omega_q/2kT$. Together,

$$G-\varphi(t)\simeq\frac{\lambda}{4kT}+\frac{\lambda kT}{\hbar^2}t^2 .$$

The subtracted constant drops out in this limit. The Gaussian integral equals $\hbar\sqrt{\pi/\lambda kT}$, and with $E_a=\lambda/4$

$$w=\frac{J^2}{\hbar}\sqrt{\frac{\pi}{4E_akT}}\;e^{-E_a/kT}.\tag{2}$$

The energy $E_a$ is that of the lattice at coincidence. Halfway between the two relaxed configurations every displacement is halved, so its quadratic energy is a quarter of $\lambda$.

An Arrhenius plot of $w$ has the local slope energy

$$-\frac{d\ln w}{d(1/kT)}=E_a-\frac{kT}{2}.$$

## Problem 3: low temperature

*Evaluate (1) for $kT\ll\hbar\omega_D$, when the solute exerts the same force dipole on the lattice at both sites.*

**Solution.** First find the coupling to long acoustic waves, for which $\omega\propto q$.

- A force dipole couples to strain, which is proportional to $q$ times the zero-point amplitude $\omega^{-1/2}$.
- Equal dipoles a distance $d$ apart differ in coupling by the factor $e^{i\mathbf q\cdot\mathbf d}-1\propto q$.
- The coupling difference thus varies as $\omega^{3/2}$. Since $S_q$ is its square divided by $(\hbar\omega)^2$, $S_q\propto\omega$.
- The mode density varies as $\omega^2$, so the spectrum of $S_q$ is $S(\omega)=C\omega^3$.

Let this form hold up to $\omega_D$. Then $\lambda=\hbar\int\omega S\,d\omega$ gives $C=5\lambda/(\hbar\omega_D^5)$.

Now expand $e^{\varphi}-1=\varphi+\varphi^2/2+\dots$, with $f(\omega)=S(\omega)/\sinh(\hbar\omega/2kT)$.

- *One phonon:* $\int\varphi\,dt=\pi f(0)=0$, because $f\propto\omega^2$ at small $\omega$.
- *Two phonons:* $\frac12\int\varphi^2dt=\frac{\pi}{2}\int_0^\infty f^2d\omega$. One phonon is absorbed and another of equal energy is emitted.
- *Order $m$:* $\varphi$ scales as $T^4$ and its duration as $1/T$, which gives $T^{4m-1}$. The orders above $m=2$ therefore vanish faster as $T\to0$.

With $x=\hbar\omega/kT$ the remaining integral is

$$\int_0^\infty\frac{x^6\,dx}{\sinh^2(x/2)}=\frac{(2\pi)^6}{21}.$$

The exponent $G$ tends to $\int S\,d\omega=5E_a/\hbar\omega_D$, and the result is

$$w=\frac{10^2(2\pi)^7}{21}\,\frac{J^2E_a^2(kT)^7}{\hbar(\hbar\omega_D)^{10}}\;e^{-5E_a/\hbar\omega_D}.\tag{3}$$

Doubling $T$ within this range multiplies the rate by $2^7$.

## Problem 4: where the mass enters

*At coincidence, let a solute of mass $m$ see two wells of width $a$, with hard outer walls, separated by a barrier of height $U$ and width $b$. Find $J$ for $u=a\sqrt{2mU}/\hbar>\pi$.*

**Solution.** Write the energy as $\hbar^2\theta^2/2ma^2$ and set $\eta=\sqrt{u^2-\theta^2}$. The wave function is a sine in each well. In the barrier it is a hyperbolic cosine for the even state and a hyperbolic sine for the odd one. Matching the logarithmic derivative at the barrier edge gives

$$\theta_e\cot\theta_e=-\eta\tanh\frac{\eta b}{2a},\qquad \theta_o\cot\theta_o=-\eta\coth\frac{\eta b}{2a}.$$

Each condition has one root between $\pi/2$ and $\pi$, and these roots are the two lowest levels. Half their separation is

$$|J|=\frac{\hbar^2(\theta_o^2-\theta_e^2)}{4ma^2}.\tag{4}$$

## Problem 5: H versus D in a vanadium contact film

*Compare the two isotopes at 600 K and at 10 K. For a film 50 nm thick, find also the mean time to cross it at the higher temperature.*

**Solution.** Every material parameter here is assumed, so the results belong to the model film.

- The lattice is assumed to be bcc, with the solute on tetrahedral sites. Each site has four nearest neighbours.
- The assumed well has $a=$ 0.7 Å, $b=$ 0.4 Å and $U=$ 200 meV. The jump length is $d=a+b$.
- The assumed lattice has $E_a=$ 60 meV and $\hbar\omega_D=$ 30 meV, with the spectrum $S(\omega)$ of Problem 3.
- The force dipole is assumed isotropic, equal on all sites, and the same for H and D.

The last assumption makes $E_a$ and $S(\omega)$ independent of the solute's mass. The masses, 1.008 amu and 2.014 amu, then enter through (4) alone.

The four jump vectors from a tetrahedral site sum to zero, so successive hops are uncorrelated. The diffusion coefficient is $\mathcal D=4wd^2/6$. For a solute starting at a closed face and leaving at the opposite, absorbing face, the mean crossing time is $\tau=L^2/2\mathcal D$, where $L$ is the thickness.

| Quantity | H | D |
|---|---|---|
| $\lvert J\rvert$ from (4), meV | 0.396 | 0.0301 |
| $w$ at 600 K from (2), s⁻¹ | 1.19 × 10⁹ | 6.86 × 10⁶ |
| $\mathcal D$ at 600 K, cm² s⁻¹ | 9.58 × 10⁻⁸ | 5.54 × 10⁻¹⁰ |
| $\tau$ at 600 K, s | 1.30 × 10⁻⁴ | 0.0226 |
| $w$ at 10 K from (3), s⁻¹ | 42.8 | 0.248 |

At 600 K, numerical integration of (1) gives 1.01 times the value from (2).

In both temperature ranges the isotope ratio is

$$\frac{w_H}{w_D}=\left(\frac{J_H}{J_D}\right)^2,$$

which equals 173 here. H hops faster, yet the Arrhenius slopes of $w$ agree: at 600 K both isotopes show $E_a-kT/2=$ 34.1 meV. In this model a plot of $\ln w$ against $1/T$ therefore gives two curves separated by a constant vertical distance, $2\ln(J_H/J_D)$. That distance measures the tunnelling, and the common slope measures the lattice.